# Does a short Si–Si distance in cyclodisiloxane prove a bond?: a program that tests the result

```python
"""Result under test: in the Si2O2 ring of cyclodisiloxane the Si...Si distance
is nearly as short as a Si-Si bond although no electron pair is shared by the silicons.
Symbols: r = Si-O edge, u = Si...Si diagonal, v = O...O diagonal of the ring.
A spring ring with repulsive diagonals E*(d0/d)**n should obey
u/v = (E_Si/E_O)**(1/(n+2)), with no attraction across the ring.
Disilane, H3Si-SiH3, is the control with a real Si-Si bond.
Lengths in angstrom, energies in eV, forces in eV/angstrom.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
from collections import Counter
from itertools import count
import h5py
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize
from pyscf import lib

scratch_number = count()


def memory_scratch(*args, **kwargs):
    """Scratch store for pyscf gradients, held in memory and never on disk."""
    return h5py.File(f"scratch_{next(scratch_number)}", "w", driver="core",
                     backing_store=False, block_size=2**22)


lib.H5TmpFile = memory_scratch
from pyscf import gto, scf, dft, lo
from pyscf.dft import numint

lib.num_threads(1)
HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
FIT = "def2-universal-jkfit"


def solve_field(params, directions, symbols, basis="6-31g*", xc=None, dm=None):
    """Self-consistent field at a geometry given by linear coordinates."""
    xyz = np.tensordot(params, directions, axes=1)
    mol = gto.M(atom=list(zip(symbols, xyz.tolist())), basis=basis,
                unit="Angstrom", verbose=0)
    if xc is None:
        mf = scf.RHF(mol).density_fit(auxbasis=FIT)
    else:
        mf = dft.RKS(mol, xc=xc).density_fit(auxbasis=FIT)
        mf.grids.level = 1
    mf.conv_tol = 1e-9
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def evaluate(params, directions, symbols, **options):
    """Self-consistent field and gradient along the linear coordinates."""
    mf = solve_field(params, directions, symbols, **options)
    gradient = mf.nuc_grad_method().kernel() * HARTREE / BOHR
    return mf, np.tensordot(directions, gradient, axes=([1, 2], [0, 1]))


def relax(start, directions, symbols, step=0.01):
    """Stiffness from differences of gradients, then Newton steps with it."""
    mf, g0 = evaluate(start, directions, symbols)
    dm = mf.make_rdm1()
    rows = []
    for k in range(len(start)):
        moved = start.copy()
        moved[k] += step
        rows.append((evaluate(moved, directions, symbols, dm=dm)[1] - g0) / step)
    rows = np.array(rows)
    hessian = 0.5 * (rows + rows.T)
    assert np.all(np.linalg.eigvalsh(hessian) > 0)
    params = start - np.linalg.solve(hessian, g0)
    for _ in range(10):
        mf, g = evaluate(params, directions, symbols, dm=dm)
        dm = mf.make_rdm1()
        move = -np.linalg.solve(hessian, g)
        if np.max(np.abs(move)) < 5e-4:
            return params, mf, hessian
        params = params + move
    raise RuntimeError("geometry not converged")


def iao_analysis(mf):
    """Atomic charges, Wiberg indices, and IAO coefficients of the orbitals."""
    mol = mf.mol
    occ = mf.mo_coeff[:, mf.mo_occ > 0]
    overlap = mol.intor("int1e_ovlp")
    basis = lo.vec_lowdin(lo.iao.iao(mol, occ), overlap)
    size = {"Si": 9, "O": 5, "H": 1}
    owner = np.repeat(np.arange(mol.natm),
                      [size[mol.atom_symbol(a)] for a in range(mol.natm)])
    coef = basis.T @ overlap @ occ
    density = 2 * coef @ coef.T
    assert abs(np.trace(density) - mol.nelectron) < 1e-5
    member = (owner[:, None] == np.arange(mol.natm)).astype(float)
    index = member.T @ density**2 @ member
    charge = mol.atom_charges() - member.T @ np.diag(density)
    return charge, index, coef, owner


def localized_pairs(mf, coef, owner):
    """Pipek-Mezey localization of valence pairs; electrons of each per atom."""
    mol = mf.mol
    names = [mol.atom_symbol(a) for a in range(mol.natm)]
    c = coef[:, 5 * names.count("Si") + names.count("O"):]
    n = c.shape[1]
    mix = np.linalg.qr(np.random.default_rng(3).normal(size=(n, n)))[0]
    c = c @ mix

    def share(x, y):
        return np.bincount(owner, x * y, minlength=mol.natm)

    for _ in range(100):
        largest = 0.0
        for i in range(n):
            for j in range(i):
                x, y = c[:, i].copy(), c[:, j].copy()
                cross, diff = share(x, y), share(x, x) - share(y, y)
                a = cross @ cross - 0.25 * diff @ diff
                b = cross @ diff
                if np.hypot(a, b) < 1e-10:
                    continue
                t = 0.25 * np.arctan2(b, -a)
                c[:, i] = np.cos(t) * x + np.sin(t) * y
                c[:, j] = -np.sin(t) * x + np.cos(t) * y
                largest = max(largest, abs(t))
        if largest < 1e-5:
            break
    pops = np.array([2 * share(c[:, i], c[:, i]) for i in range(n)])
    kinds = Counter()
    for row in pops:
        first, second = np.argsort(row)[::-1][:2]
        if row[second] > 0.2:
            kinds["-".join(sorted([names[first], names[second]]))] += 1
        else:
            kinds[names[first] + " lone"] += 1
    return kinds, np.max(np.minimum(pops[:, 0], pops[:, 1]))


def midpoint_density(mf):
    """Density and its curvatures along x, y, z at the symmetry centre."""
    ao = numint.eval_ao(mf.mol, np.zeros((1, 3)), deriv=2)[:, 0, :]
    psi = ao @ mf.mo_coeff[:, mf.mo_occ > 0]
    rho = 2 * psi[0] @ psi[0] / BOHR**3
    curv = [4 * (psi[d] @ psi[d] + psi[0] @ psi[dd]) / BOHR**5
            for d, dd in ((1, 4), (2, 7), (3, 9))]
    return rho, np.array(curv)


# Ring coordinates: Si at x = +-s, O at y = +-o, H at x = +-t and z = +-h.
ring_atoms = ["Si", "Si", "O", "O", "H", "H", "H", "H"]
ring_dirs = np.zeros((4, 8, 3))
ring_dirs[0, [0, 1], 0] = 1, -1
ring_dirs[1, [2, 3], 1] = 1, -1
ring_dirs[2, 4:, 0] = 1, 1, -1, -1
ring_dirs[3, 4:, 2] = 1, -1, 1, -1
start = np.array([1.195, 1.165, 2.017, 1.219])
ring, ring_mf, hess = relax(start, ring_dirs, ring_atoms)
dm_ring = ring_mf.make_rdm1()
u, v = 2 * ring[:2]
xyz = ring_mf.mol.atom_coords() * BOHR
r = np.linalg.norm(xyz[0] - xyz[2])
arm1, arm2 = xyz[2] - xyz[0], xyz[3] - xyz[0]
angle_si = np.degrees(np.arccos(arm1 @ arm2 / r**2))
assert abs(u**2 + v**2 - 4 * r**2) < 1e-6
assert abs(u / (np.sqrt(2) * r) - 1) < 0.05

# Lifting both O out of the plane folds the ring; this must cost energy.
fold = np.zeros((1, 8, 3))
fold[0, [2, 3], 2] = 1
fold_step = 0.1
fold_mf = solve_field(np.append(ring, fold_step),
                      np.concatenate([ring_dirs, fold]), ring_atoms, dm=dm_ring)
fold_cost = (fold_mf.e_tot - ring_mf.e_tot) * HARTREE
assert fold_cost > 0

# Disilane: Si at x = +-a, staggered H at x = +-b and radius c from the axis.
di_atoms = ["Si", "Si"] + ["H"] * 6
di_dirs = np.zeros((3, 8, 3))
di_dirs[0, [0, 1], 0] = 1, -1
for k in range(6):
    side = 1 if k < 3 else -1
    phi = 2 * np.pi * (k % 3) / 3 + (0 if k < 3 else np.pi)
    di_dirs[1, 2 + k, 0] = side
    di_dirs[2, 2 + k, 1:] = np.cos(phi), np.sin(phi)
di, di_mf, _ = relax(np.array([1.175, 1.688, 1.388]), di_dirs, di_atoms)
bond = 2 * di[0]
assert abs(u - bond) < 0.15

# Electronic evidence: bond indices, localized pairs, density at the midpoint.
q_ring, w_ring, c_ring, own_ring = iao_analysis(ring_mf)
q_di, w_di, c_di, own_di = iao_analysis(di_mf)
kinds_ring, shared_ring = localized_pairs(ring_mf, c_ring, own_ring)
kinds_di, shared_di = localized_pairs(di_mf, c_di, own_di)
rho_ring, curv_ring = midpoint_density(ring_mf)
rho_di, curv_di = midpoint_density(di_mf)
assert w_di[0, 1] > 0.8 and w_ring[0, 1] < 0.25 * w_di[0, 1]
assert kinds_ring == Counter({"O-Si": 4, "H-Si": 4, "O lone": 4}), kinds_ring
assert kinds_di == Counter({"H-Si": 6, "Si-Si": 1}), kinds_di
assert shared_ring < 0.3 and shared_di > 0.8
assert curv_ring[1] > 0 and curv_di[1] < 0 and curv_di[2] < 0

# Push the oxygens apart: linear prediction, then a correction from the true
# gradient at the predicted geometry.
push_force = 0.5
push = np.array([0, 2 * push_force, 0, 0])
shift = np.linalg.solve(hess, push)
_, push_grad = evaluate(ring + shift, ring_dirs, ring_atoms, dm=dm_ring)
linear = 2 * shift[:2]
actual = 2 * (shift - np.linalg.solve(hess, push_grad - push))[:2]
assert actual[0] < 0 < actual[1]
assert np.all(np.abs(linear / actual - 1) < 0.2)  # anharmonicity at finite force

# Larger basis, then PBE0 in place of RHF (this changes exchange as well as
# adding correlation), each by one Newton step.
triple = {atom: [shell for shell in gto.basis.load("def2-tzvp", atom)
                 if shell[0] < 3] for atom in ("Si", "O")}
triple["H"] = "6-31g"
big_mf, big_grad = evaluate(ring, ring_dirs, ring_atoms, basis=triple)
shift_basis = -2 * np.linalg.solve(hess, big_grad)[:2]
w_big = iao_analysis(big_mf)[1]
dft_mf, dft_grad = evaluate(ring, ring_dirs, ring_atoms, xc="PBE0", dm=dm_ring)
shift_dft = -2 * np.linalg.solve(hess, dft_grad)[:2]
w_dft = iao_analysis(dft_mf)[1]
assert abs(shift_basis[0]) < 0.1 and abs(shift_dft[0]) < 0.1
assert max(w_big[0, 1], w_dft[0, 1]) < 0.25 * w_di[0, 1]

# Spring ring: harmonic edges, repulsive diagonals, no attraction across it.
k_edge, r_free, d0, power, e_si = 25.0, 1.63, 2.4, 6, 0.4


def spring_ring(e_o):
    def energy(flat):
        p = flat.reshape(4, 3)
        edges = [np.linalg.norm(p[i] - p[j]) for i in (0, 1) for j in (2, 3)]
        si, ox = np.linalg.norm(p[0] - p[1]), np.linalg.norm(p[2] - p[3])
        return (0.5 * k_edge * sum((e - r_free)**2 for e in edges)
                + e_si * (d0 / si)**power + e_o * (d0 / ox)**power)
    first = np.array([[1.3, .1, .2], [-1.2, 0, .1], [.1, 1.1, -.2], [0, -1.3, 0]])
    p = minimize(energy, first.ravel(), method="BFGS",
                 options={"gtol": 1e-6}).x.reshape(4, 3)
    si, ox = np.linalg.norm(p[0] - p[1]), np.linalg.norm(p[2] - p[3])
    edge = np.linalg.norm(p[0] - p[2])
    flatness = np.linalg.svd(p - p.mean(axis=0))[1][2]
    density_si = -power * e_si * (d0 / si)**power / si**2
    density_edge = k_edge * (edge - r_free) / edge
    assert flatness < 1e-2
    assert abs(density_si + density_edge) < 2e-3
    assert abs(si / ox - (e_si / e_o)**(1 / (power + 2))) < 1e-3
    return si, ox, edge, density_si, density_edge


strong_e, weak_e = 0.5, 0.05
strong, weak = spring_ring(strong_e), spring_ring(weak_e)
assert weak[0] > strong[0] + 0.1 and strong[2] > r_free

print("Level: RHF/6-31G*, density fitting; distances in angstrom")
print(f"Ring Si...Si distance u: {u:.3f} angstrom")
print(f"Ring O...O distance v: {v:.3f} angstrom")
print(f"Ring Si-O edge r: {r:.3f} angstrom")
print(f"Ring O-Si-O angle: {angle_si:.1f} degrees")
print(f"Ring Si-O-Si angle: {180 - angle_si:.1f} degrees")
print(f"Square-ring diagonal sqrt(2)*r: {np.sqrt(2) * r:.3f} angstrom")
print(f"Upper limit 2r of the diagonal: {2 * r:.3f} angstrom")
print(f"Disilane Si-Si bond: {bond:.3f} angstrom")
print(f"Both O lifted by {fold_step:.1f} angstrom, other atoms fixed, energy rise: {fold_cost:.3f} eV")
print(f"Ring IAO charges Si, O, H: {q_ring[0]:.2f}, {q_ring[2]:.2f},"
      f" {q_ring[4]:.2f} e")
print(f"Wiberg index Si-Si, ring: {w_ring[0, 1]:.3f}")
print(f"Wiberg index Si-Si, disilane: {w_di[0, 1]:.3f}")
print(f"Wiberg index Si-O, ring: {w_ring[0, 2]:.3f}")
print(f"Wiberg index O-O, ring: {w_ring[2, 3]:.3f}")
print("Localized valence pairs, ring:", dict(sorted(kinds_ring.items())))
print("Localized valence pairs, disilane:", dict(sorted(kinds_di.items())))
print("Largest smaller-Si share in any one localized pair:")
print(f"  ring {shared_ring:.3f} e, disilane {shared_di:.3f} e")
print(f"Midpoint density, ring: {rho_ring:.3f} e/angstrom^3")
print(f"Midpoint density, disilane: {rho_di:.3f} e/angstrom^3")
print("Midpoint curvatures in e/angstrom^5 (x = Si-Si axis, y = in-plane O-O")
print("  axis of the ring, z = normal to the ring):")
print("  ring x, y, z:", ", ".join(f"{c:.2f}" for c in curv_ring))
print("  disilane x, y, z:", ", ".join(f"{c:.2f}" for c in curv_di))
print(f"Extra O...O push: {push_force:.1f} eV/angstrom")
print(f"  change of u, linear / corrected: {linear[0]:.3f} /"
      f" {actual[0]:.3f} angstrom")
print(f"  change of v, linear / corrected: {linear[1]:.3f} /"
      f" {actual[1]:.3f} angstrom")
print("Shifts of u, v by one Newton step, and Si-Si index there before it:")
print(f"  RHF/triple-zeta: {shift_basis[0]:.3f}, {shift_basis[1]:.3f} angstrom;"
      f" index {w_big[0, 1]:.3f}")
print(f"  PBE0/6-31G*: {shift_dft[0]:.3f}, {shift_dft[1]:.3f} angstrom;"
      f" index {w_dft[0, 1]:.3f}")
print(f"Spring ring: k = {k_edge:.0f} eV/angstrom^2, free edge {r_free:.2f}"
      f" angstrom")
print(f"  d0 = {d0:.1f} angstrom, n = {power}, E_Si = {e_si:.2f} eV")
for e_o, res in ((strong_e, strong), (weak_e, weak)):
    print(f"  E_O = {e_o:.2f} eV: u = {res[0]:.3f}, v = {res[1]:.3f},"
          f" r = {res[2]:.3f} angstrom")
    print(f"    u/v found {res[0] / res[1]:.4f}, formula"
          f" {(e_si / e_o)**(1 / (power + 2)):.4f}")
    print(f"    force density Si...Si {res[3]:.3f}, edge {res[4]:.3f}"
          f" eV/angstrom^2")
print("PASS")
```

Printed output:

```
Level: RHF/6-31G*, density fitting; distances in angstrom
Ring Si...Si distance u: 2.394 angstrom
Ring O...O distance v: 2.335 angstrom
Ring Si-O edge r: 1.672 angstrom
Ring O-Si-O angle: 88.6 degrees
Ring Si-O-Si angle: 91.4 degrees
Square-ring diagonal sqrt(2)*r: 2.365 angstrom
Upper limit 2r of the diagonal: 3.345 angstrom
Disilane Si-Si bond: 2.353 angstrom
Both O lifted by 0.1 angstrom, other atoms fixed, energy rise: 0.090 eV
Ring IAO charges Si, O, H: 1.36, -0.99, -0.19 e
Wiberg index Si-Si, ring: 0.047
Wiberg index Si-Si, disilane: 1.002
Wiberg index Si-O, ring: 0.730
Wiberg index O-O, ring: 0.088
Localized valence pairs, ring: {'H-Si': 4, 'O lone': 4, 'O-Si': 4}
Localized valence pairs, disilane: {'H-Si': 6, 'Si-Si': 1}
Largest smaller-Si share in any one localized pair:
  ring 0.045 e, disilane 0.999 e
Midpoint density, ring: 0.476 e/angstrom^3
Midpoint density, disilane: 0.665 e/angstrom^3
Midpoint curvatures in e/angstrom^5 (x = Si-Si axis, y = in-plane O-O
  axis of the ring, z = normal to the ring):
  ring x, y, z: 0.41, 6.74, -1.69
  disilane x, y, z: 0.35, -2.45, -2.45
Extra O...O push: 0.5 eV/angstrom
  change of u, linear / corrected: -0.008 / -0.008 angstrom
  change of v, linear / corrected: 0.024 / 0.025 angstrom
Shifts of u, v by one Newton step, and Si-Si index there before it:
  RHF/triple-zeta: -0.028, -0.026 angstrom; index 0.047
  PBE0/6-31G*: -0.003, 0.049 angstrom; index 0.054
Spring ring: k = 25 eV/angstrom^2, free edge 1.63 angstrom
  d0 = 2.4 angstrom, n = 6, E_Si = 0.40 eV
  E_O = 0.50 eV: u = 2.323, v = 2.389, r = 1.666 angstrom
    u/v found 0.9725, formula 0.9725
    force density Si...Si -0.541, edge 0.541 eV/angstrom^2
  E_O = 0.05 eV: u = 2.604, v = 2.008, r = 1.644 angstrom
    u/v found 1.2968, formula 1.2968
    force density Si...Si -0.217, edge 0.217 eV/angstrom^2
PASS
```
